# Spin susceptibility of a two-level model of FeSi: a program that tests the result

```python
"""
Spin susceptibility of two sharp levels at -gap/2 and +gap/2, half filled.
Result under test, per formula unit:
    chi = muB^2/(kT) * sech(gap/(4 kT))^2,
with its only maximum at kT/gap = 1/(4 x), where 2 x tanh(x) = 1.
Reduced units: gap = 1, muB = 1. kT is thermal energy, field is muB*B,
moment is N_up - N_down. FeSi inputs are rough values in eV and K.
Exchange I is defined by the mean-field energy -I*moment^2/4.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import comb, expit


def solve_filling(kT, field, upper_degeneracy=1):
    """Chemical potential and moment at two electrons per formula unit."""
    def occupations(mu):
        up = (expit((mu + 0.5 + field) / kT)
              + upper_degeneracy * expit((mu - 0.5 + field) / kT))
        down = (expit((mu + 0.5 - field) / kT)
                + upper_degeneracy * expit((mu - 0.5 - field) / kT))
        return up, down
    mu = brentq(lambda m: sum(occupations(m)) - 2, -3, 3, xtol=1e-14)
    up, down = occupations(mu)
    return mu, up - down


def chi_from_field(kT, upper_degeneracy=1):
    field = 1e-3 * kT
    return solve_filling(kT, field, upper_degeneracy)[1] / field


def chi_formula(kT, gap=1.0):
    return 1 / (kT * np.cosh(gap / (4 * kT))**2)


def peak_position(function, low, high):
    result = minimize_scalar(lambda t: -function(t), bounds=(low, high),
                             method="bounded", options={"xatol": 1e-9})
    assert result.success
    assert low + 1e-5 < result.x < high - 1e-5
    return result.x


# Field response, filling condition and maximum
for kT in (0.08, 0.2, 0.324, 0.8, 3.0):
    assert abs(solve_filling(kT, 0)[0]) < 1e-9
    assert abs(chi_from_field(kT) / chi_formula(kT) - 1) < 2e-6
x_peak = brentq(lambda x: 2 * x * np.tanh(x) - 1, 0.1, 2)
ratio = 1 / (4 * x_peak)
ratio_direct = peak_position(chi_from_field, 0.1, 1.5)
assert abs(ratio_direct - ratio) < 1e-5
assert abs(ratio - 0.324) < 5e-4
scan = np.array([chi_from_field(t) for t in np.geomspace(0.05, 10, 200)])
assert np.count_nonzero(np.diff(np.sign(np.diff(scan)))) == 1

# Low-temperature activation energy and high-temperature Curie tail
t1, t2 = 0.04, 0.05
activation = -(np.log(t1 * chi_from_field(t1))
               - np.log(t2 * chi_from_field(t2))) / (1 / t1 - 1 / t2)
curie_tail = 50 * chi_from_field(50)
assert abs(activation - 0.5) < 1e-3
assert abs(curie_tail - 1) < 1e-3


def chi_fixed_number(kT, cells):
    """Exact count of states for 2*cells electrons on cells level pairs."""
    n = np.arange(cells + 1)
    ways = comb(cells, n)
    lower = ways * np.exp(-(cells - n) / (2 * kT))
    upper = ways * np.exp(-n / (2 * kT))
    one_spin = np.convolve(lower, upper)
    one_spin /= one_spin.max()
    weights = one_spin * one_spin[::-1]
    moments = 2 * (np.arange(2 * cells + 1) - cells)
    return np.sum(weights * moments**2) / np.sum(weights) / (kT * cells)


for kT in (0.2, 0.6, 1.5):
    single = 4 / (kT * (2 + np.cosh(1 / kT)))
    assert abs(chi_fixed_number(kT, 1) / single - 1) < 1e-12
cell_numbers = (1, 10, 100, 200)
fixed_peaks = [peak_position(lambda t, n=n: chi_fixed_number(t, n), 0.1, 1.5)
               for n in cell_numbers]
error_ratio = (fixed_peaks[2] - ratio) / (fixed_peaks[3] - ratio)
assert 1.8 < error_ratio < 2.2

# Unequal degeneracy and linear gap closing
mu_unequal = solve_filling(ratio, 0, 2)[0]
ratio_unequal = peak_position(lambda t: chi_from_field(t, 2), 0.1, 1.5)
assert abs(mu_unequal) > 0.01
assert abs(ratio_unequal - ratio) > 0.001
closing = 2.0
ratio_closing = peak_position(
    lambda t: chi_formula(t, 1 - closing * t), 0.05, 0.49)
assert ratio_closing < ratio


# Mean-field exchange, solved from the moment itself
def chi_exchange(kT, exchange):
    field = 1e-3 * kT
    moment = 0.0
    for _ in range(40):
        moment = solve_filling(kT, field + exchange * moment / 2)[1]
    return moment / field


test_exchange = 0.3
bare = chi_formula(ratio)
enhanced = bare / (1 - test_exchange * bare / 2)
assert abs(chi_exchange(ratio, test_exchange) / enhanced - 1) < 1e-5
ratio_exchange = peak_position(
    lambda t: chi_exchange(t, test_exchange), 0.15, 0.8)
assert abs(ratio_exchange - ratio) < 2e-5
critical_exchange = 2 / bare


def spontaneous_moment(exchange):
    moment = 1e-6
    for _ in range(500):
        moment = solve_filling(ratio, exchange * moment / 2)[1]
    return abs(moment)


assert spontaneous_moment(0.9 * critical_exchange) < 1e-8
assert spontaneous_moment(1.1 * critical_exchange) > 0.01

# FeSi example and uniform bands of finite width
k_eV = const.k / const.e
muB = const.physical_constants["Bohr magneton"][0]
gap_rough = 0.06
T_rough = 500.0
kT_rough = k_eV * T_rough
T_predicted = ratio * gap_rough / k_eV
gap_fitted = kT_rough / ratio


def chi_band(kT, gap, width):
    return 4 / width * (expit(-gap / (2 * kT))
                        - expit(-(gap / 2 + width) / kT))


def band_peak(gap, width):
    return peak_position(lambda t: chi_band(t, gap, width), 0.003, 0.5)


for width in (0.05, 0.1, 0.5):
    integral = quad(lambda e: 1 / (4 * kT_rough
                    * np.cosh(e / (2 * kT_rough))**2),
                    gap_rough / 2, gap_rough / 2 + width)[0]
    assert abs(4 / width * integral
               / chi_band(kT_rough, gap_rough, width) - 1) < 1e-8
assert abs(band_peak(gap_rough, 1e-4) / gap_rough - ratio) < 2e-3
widths_forward = (0.05, 0.1, 0.5)
T_bands = [band_peak(gap_rough, w) / k_eV for w in widths_forward]
assert T_predicted < T_bands[0] < T_bands[1] < T_bands[2]
widths_fit = (0.05, 0.1)
gaps_bands = [brentq(lambda g, w=w: band_peak(g, w) - kT_rough, 0.01, 0.14)
              for w in widths_fit]
assert gap_fitted > gaps_bands[0] > gaps_bands[1]


def chi_molar(T):
    """SI molar susceptibility, m^3/mol."""
    return (const.mu_0 * const.N_A * muB**2 / const.e
            * chi_formula(k_eV * T, gap_fitted))


B = 1.0
reduced_field = muB * B / (const.e * gap_fitted)
molar_moment = const.N_A * muB * solve_filling(ratio, reduced_field)[1]
assert abs(const.mu_0 * molar_moment / B / chi_molar(T_rough) - 1) < 1e-5
iron_exchange = 0.45
density_sharp = chi_formula(kT_rough, gap_fitted) / 2
density_band = chi_band(kT_rough, gaps_bands[1], widths_fit[1]) / 2

print(f"Root x of 2x tanh x = 1: {x_peak:.5f} (dimensionless)")
print(f"Peak kT/gap, analytic: {ratio:.5f} (dimensionless)")
print(f"Peak kT/gap, finite field: {ratio_direct:.5f} (dimensionless)")
print(f"Peak chi*gap/muB^2: {bare:.4f} (dimensionless)")
print(f"Low-T activation energy/gap: {activation:.4f} (dimensionless)")
print(f"High-T chi*kT/muB^2: {curie_tail:.4f} (dimensionless)")
for n, value in zip(cell_numbers, fixed_peaks):
    print(f"Fixed-number peak kT/gap, {n} cells: {value:.5f}")
print(f"Error ratio, 100 to 200 cells: {error_ratio:.3f} (dimensionless)")
print(f"Input rough FeSi gap: {gap_rough:.3f} eV")
print(f"Input rough FeSi peak temperature: {T_rough:.0f} K")
print(f"Peak temperature from rough gap: {T_predicted:.1f} K")
print(f"Thermal energy at rough peak: {kT_rough:.5f} eV")
print(f"Sharp-level gap fitted to peak: {gap_fitted:.4f} eV")
for T in (100, 300, 500, 800):
    print(f"Molar chi at {T} K, fitted gap: {chi_molar(T):.3e} m^3/mol")
chi_emu = chi_molar(T_rough) / (4 * np.pi * 1e-6)
print(f"Peak molar chi converted: {chi_emu:.3e} emu/mol")
for width, T in zip(widths_forward, T_bands):
    print(f"Peak T, rough gap, band width {width:.2f} eV: {T:.1f} K")
for width, gap in zip(widths_fit, gaps_bands):
    print(f"Gap for rough peak T, width {width:.2f} eV: {gap:.4f} eV")
print(f"Chemical potential/gap, upper degeneracy 2: {mu_unequal:.4f}")
print(f"Peak kT/gap, upper degeneracy 2: {ratio_unequal:.5f}")
print(f"Gap-closing coefficient: {closing:.1f} k")
print(f"Peak kT/zero-T gap with closing: {ratio_closing:.5f}")
T_closing = ratio_closing * gap_rough / k_eV
print(f"Peak T from rough gap with closing: {T_closing:.1f} K")
print(f"Test exchange/gap: {test_exchange:.2f} (dimensionless)")
print(f"Exchange enhancement at peak: {enhanced / bare:.4f}")
print(f"Peak kT/gap with test exchange: {ratio_exchange:.5f}")
print(f"Small-moment critical exchange, fitted gap: {critical_exchange*gap_fitted:.4f} eV")
print(f"Input exchange, about half iron-like size: {iron_exchange:.2f} eV")
print(f"Exchange product I*chi0/(2muB^2), sharp: "
      f"{iron_exchange * density_sharp:.3f}")
print(f"Same product, 0.10 eV bands with refitted gap: "
      f"{iron_exchange * density_band:.3f}")
print(f"muB*B/kT at 1 T and 500 K: {muB * B / (const.k * T_rough):.3e}")
print("success")
```

Running it gives:

```
Root x of 2x tanh x = 1: 0.77170 (dimensionless)
Peak kT/gap, analytic: 0.32396 (dimensionless)
Peak kT/gap, finite field: 0.32396 (dimensionless)
Peak chi*gap/muB^2: 1.7910 (dimensionless)
Low-T activation energy/gap: 0.5000 (dimensionless)
High-T chi*kT/muB^2: 1.0000 (dimensionless)
Fixed-number peak kT/gap, 1 cells: 0.56644
Fixed-number peak kT/gap, 10 cells: 0.34158
Fixed-number peak kT/gap, 100 cells: 0.32562
Fixed-number peak kT/gap, 200 cells: 0.32479
Error ratio, 100 to 200 cells: 2.006 (dimensionless)
Input rough FeSi gap: 0.060 eV
Input rough FeSi peak temperature: 500 K
Peak temperature from rough gap: 225.6 K
Thermal energy at rough peak: 0.04309 eV
Sharp-level gap fitted to peak: 0.1330 eV
Molar chi at 100 K, fitted gap: 8.387e-11 m^3/mol
Molar chi at 300 K, fitted gap: 4.143e-09 m^3/mol
Molar chi at 500 K, fitted gap: 5.470e-09 m^3/mol
Molar chi at 800 K, fitted gap: 4.710e-09 m^3/mol
Peak molar chi converted: 4.353e-04 emu/mol
Peak T, rough gap, band width 0.05 eV: 389.4 K
Peak T, rough gap, band width 0.10 eV: 530.1 K
Peak T, rough gap, band width 0.50 eV: 1449.2 K
Gap for rough peak T, width 0.05 eV: 0.0880 eV
Gap for rough peak T, width 0.10 eV: 0.0531 eV
Chemical potential/gap, upper degeneracy 2: -0.1367
Peak kT/gap, upper degeneracy 2: 0.31815
Gap-closing coefficient: 2.0 k
Peak kT/zero-T gap with closing: 0.24271
Peak T from rough gap with closing: 169.0 K
Test exchange/gap: 0.30 (dimensionless)
Exchange enhancement at peak: 1.3673
Peak kT/gap with test exchange: 0.32396
Small-moment critical exchange, fitted gap: 0.1485 eV
Input exchange, about half iron-like size: 0.45 eV
Exchange product I*chi0/(2muB^2), sharp: 3.030
Same product, 0.10 eV bands with refitted gap: 2.702
muB*B/kT at 1 T and 500 K: 1.343e-03
success
```
